# The planar Dirac-Coulomb problem and its critical coupling of one half: a program that tests the result

```python
# Planar Dirac-Coulomb problem, H = c sigma.p + m c^2 sigma_z - 2Z/r.
# Rydberg atomic units: hbar = 1, m = 1/2, e^2 = 2, c = 2/alpha.
# Result under test, with g = Z alpha and gamma = sqrt(j^2 - g^2):
#     E = m c^2 / sqrt(1 + g^2/(n + gamma)^2),  j = +-1/2, +-3/2, ...
#     n = 0,1,... for j > 0;  n = 1,2,... for j < 0;  threshold g = 1/2.
# Symbols: rho = m c r = r/alpha, eps = E/(m c^2), F and G = radial functions.
# The value j = 1 in the radial equations is the kappa = -1 channel in space.
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.integrate import odeint
from scipy.optimize import brentq
from scipy.special import jv

mp.mp.dps = 30
alpha = constants.fine_structure
rydberg_ev = constants.value('Rydberg constant times hc in eV')
mass, c = 0.5, 2 / alpha
rest = mass * c**2


def sommerfeld(g, n, j):
    gamma = math.sqrt(j * j - g * g)
    return 1 / math.sqrt(1 + (g / (n + gamma))**2)


# ---- independent energies: shell of charge, phase angle tan(theta) = G/F ----
def angle_flow(theta, x, eps, g, j):
    t = 2 * theta[0]
    return [math.exp(x) * (eps - math.cos(t)) + g - j * math.sin(t)]


def propagate(theta, x_start, x_end, eps, g, j):
    path = odeint(angle_flow, [theta], [x_start, x_end], args=(eps, g, j),
                  rtol=1e-12, atol=1e-12, hmax=0.5, mxstep=50000)
    return path[-1, 0]


def mismatch(eps, g, j, log_core):
    """Outward minus inward angle; a bound state has a multiple of pi."""
    core = math.exp(log_core)
    q = eps * core + g
    k_core = math.sqrt(q * q - core * core)
    ratio = k_core / (q + core)
    a = abs(j)
    if j > 0:      # constant potential inside the shell: Bessel functions
        start = math.atan(ratio * jv(a + 0.5, k_core) / jv(a - 0.5, k_core))
    else:
        start = math.atan(-ratio * jv(a - 0.5, k_core) / jv(a + 0.5, k_core))
    if eps > -1:
        lam = math.sqrt(1 - eps * eps)
        far, match = 40 / lam, 3 / lam
        end = math.atan(math.sqrt((1 - eps) / (1 + eps)))
    else:          # edge of the negative continuum
        far, match = 400.0, 1.0
        end = math.atan(math.sqrt(2 * far / g))
    x_match = math.log(match)
    outward = propagate(start, log_core, x_match, eps, g, j)
    inward = propagate(end, math.log(far), x_match, eps, g, j)
    return outward - inward


def shell_level(g, n, j, log_core=-60.0):
    branch = n - (1 if j < 0 else 0)
    low, high = 1 - min(1.9, 40 * g * g), 1 - g * g / 72
    return brentq(lambda e: mismatch(e, g, j, log_core) - branch * math.pi,
                  low, high, xtol=1e-15, rtol=1e-14, maxiter=300)


def diving_coupling(j, log_core):
    """Coupling at which the lowest shell level reaches E = -m c^2."""
    return brentq(lambda g: mismatch(-1.0, g, j, log_core), j, 2.0,
                  xtol=1e-14, rtol=1e-13, maxiter=300)


# ---- analytic radial functions from the power series ----
def radial_solution(g, n, j):
    g, j = mp.mpf(g), mp.mpf(j)
    gamma = mp.sqrt(j * j - g * g)
    eps = 1 / mp.sqrt(1 + (g / (n + gamma))**2)
    lam = mp.sqrt(1 - eps**2)
    a, b = [g], [j - gamma]
    for k in range(1, n + 1):
        u = lam * a[-1] - (1 + eps) * b[-1]
        v = lam * b[-1] - (1 - eps) * a[-1]
        det = k * (k + 2 * gamma)
        a.append(((gamma + k + j) * u - g * v) / det)
        b.append((g * u + (gamma + k - j) * v) / det)
    ending = abs(lam * a[-1] - (1 + eps) * b[-1]) / (abs(a[-1]) + abs(b[-1]))

    def component(coef):
        return lambda rho: (rho**gamma * mp.exp(-lam * rho)
                            * sum(s * rho**k for k, s in enumerate(coef)))
    return component(a), component(b), eps, ending


def planar_residual(Z, n, j):
    F, G, eps, _ = radial_solution(Z * alpha, n, j)
    l = int(round(j - 0.5))

    def up(x, y):
        r = mp.sqrt(x * x + y * y)
        return F(r / alpha) / mp.sqrt(r) * (mp.mpc(x, y) / r)**l

    def down(x, y):
        r = mp.sqrt(x * x + y * y)
        return 1j * G(r / alpha) / mp.sqrt(r) * (mp.mpc(x, y) / r)**(l + 1)

    worst = 0
    for p in [(0.013, -0.008), (-0.021, 0.017)]:
        p = tuple(mp.mpf(s) for s in p)
        V = -2 * Z / mp.sqrt(p[0]**2 + p[1]**2)
        u, d = up(*p), down(*p)
        du = mp.diff(up, p, (1, 0)) + 1j * mp.diff(up, p, (0, 1))
        dd = mp.diff(down, p, (1, 0)) - 1j * mp.diff(down, p, (0, 1))
        r1 = -1j * c * dd + (rest + V - eps * rest) * u
        r2 = -1j * c * du + (-rest + V - eps * rest) * d
        worst = max(worst, (abs(r1) + abs(r2)) / (rest * (abs(u) + abs(d))))
    return float(worst)


def spatial_residual(Z):
    F, G, eps, _ = radial_solution(Z * alpha, 0, 1)

    def radius(x, y, z):
        return mp.sqrt(x * x + y * y + z * z)

    def up(x, y, z):
        r = radius(x, y, z)
        return F(r / alpha) / r

    def low1(x, y, z):
        r = radius(x, y, z)
        return 1j * G(r / alpha) * z / r**2

    def low2(x, y, z):
        r = radius(x, y, z)
        return 1j * G(r / alpha) * mp.mpc(x, y) / r**2

    p = (mp.mpf('0.013'), mp.mpf('-0.008'), mp.mpf('0.011'))
    V, E = -2 * Z / radius(*p), eps * rest

    def grad(f):
        return [mp.diff(f, p, o) for o in [(1, 0, 0), (0, 1, 0), (0, 0, 1)]]
    gu, g1, g2 = grad(up), grad(low1), grad(low2)
    res = [-1j * c * (g1[2] + g2[0] - 1j * g2[1]) + (rest + V - E) * up(*p),
           -1j * c * (g1[0] + 1j * g1[1] - g2[2]),
           -1j * c * gu[2] + (-rest + V - E) * low1(*p),
           -1j * c * (gu[0] + 1j * gu[1]) + (-rest + V - E) * low2(*p)]
    return float(sum(abs(s) for s in res) / (rest * abs(up(*p))))


Z = 40
g = Z * alpha
states = [(0, 0.5), (1, 0.5), (1, -0.5), (0, 1.5), (1, -1.5)]

# Full spinors in the Cartesian Dirac equation, and ending of the series.
planar_worst = max(planar_residual(Z, n, j) for n, j in states)
space_worst = spatial_residual(Z)
assert planar_worst < 1e-10 and space_worst < 1e-10
assert all(radial_solution(g, n, j)[3] < 1e-20 for n, j in states)
assert radial_solution(g, 0, -0.5)[3] > 0.1    # excluded state does not end

print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"rest energy mc^2 = {rest:.3f} Ry")
print(f"Z = {Z}, coupling Z alpha = {g:.6f}")
print(f"gamma for |j|=1/2: {math.sqrt(0.25 - g*g):.6f}")
print(f"gamma for |j|=3/2: {math.sqrt(2.25 - g*g):.6f}")
print(f"largest planar equation residual / mc^2 = {planar_worst:.1e}")
print(f"spatial equation residual / mc^2 = {space_worst:.1e}")

# Levels: formula against the tiny-shell integration.
print("E - mc^2 in Ry: formula, tiny shell, nonrelativistic")
for n, j in states:
    exact, shell = sommerfeld(g, n, j), shell_level(g, n, j)
    assert abs(exact - shell) < 1e-8
    print(f" n={n} j={j:+.1f}: {(exact-1)*rest:.4f}, {(shell-1)*rest:.4f},"
          f" {-Z**2/(n+abs(j))**2:.4f}")
ground = sommerfeld(g, 0, 0.5)
print(f"lowest level, E - mc^2 = {(ground-1)*rest*rydberg_ev/1000:.4f} keV")
print(f"lowest level, E/mc^2 = {ground:.6f}")

# For j < 0 no level lies below the n = 1 level.
for j in (-0.5, -1.5):
    assert -math.pi < mismatch(-0.999, g, j, -60.0) < 0

# A shrinking shell approaches the r^(+gamma) solution as R^(2 gamma).
shift = [shell_level(g, 0, 0.5, x) - ground for x in (-14.0, -18.0)]
power = math.log(shift[0] / shift[1]) / 4
assert min(shift) > 0
assert abs(power - 2 * math.sqrt(0.25 - g * g)) < 2e-3
print(f"shell-shift power: measured {power:.5f},"
      f" 2 gamma = {2*math.sqrt(0.25-g*g):.5f}")

# Mean potential: quadrature, closed form, and slope of the shell energy.
F, G, _, _ = radial_solution(g, 0, 0.5)
cuts = [mp.mpf(s) for s in np.linspace(-60, 4.5, 14)]
norm = mp.quad(lambda x: mp.exp(x) * (F(mp.exp(x))**2 + G(mp.exp(x))**2), cuts)
inverse = mp.quad(lambda x: F(mp.exp(x))**2 + G(mp.exp(x))**2, cuts)
mean_inverse = float(inverse / norm)
closed = 4 * g * g / math.sqrt(1 - 4 * g * g)
step = 1e-3
slope = (shell_level(g + step, 0, 0.5)
         - shell_level(g - step, 0, 0.5)) / (2 * step)
assert abs(g * mean_inverse / closed - 1) < 1e-8
assert abs(-slope / mean_inverse - 1) < 1e-4
print(f"mean potential energy, lowest level = {-g*mean_inverse*rest:.3f} Ry")
print(f"decay length 1/(2Z) = {1/(2*Z):.5f} bohr")

# Weak-coupling expansion against the shell integration at Z = 1.
print("Z = 1, E - mc^2 in Ry: tiny shell, two-term expansion")
for n, j in [(0, 0.5), (1, 0.5), (0, 1.5)]:
    N = n + abs(j)
    series = -1 / N**2 - alpha**2 / N**3 * (1 / abs(j) - 3 / (4 * N))
    shell = (shell_level(alpha, n, j) - 1) * rest
    assert abs(shell / series - 1) < 1e-6
    print(f" n={n} j={j:+.1f}: {shell:.7f}, {series:.7f}")

# Approach to the threshold.
print("lowest level near threshold: Z, Z alpha, gamma, E/mc^2, shell")
for charge in (60, 68):
    gc = charge * alpha
    exact = sommerfeld(gc, 0, 0.5)
    shell = shell_level(gc, 0, 0.5, -260.0)
    assert abs(exact - shell) < 1e-8
    assert abs(exact - math.sqrt(1 - 4 * gc * gc)) < 1e-12
    print(f" {charge}, {gc:.6f}, {math.sqrt(0.25-gc*gc):.6f},"
          f" {exact:.6f}, {shell:.6f}")
print(f"point-charge threshold, plane: Z = {0.5/alpha:.3f}")
print(f"point-charge threshold, space: Z = {1/alpha:.3f}")

# Shell couplings for E = -mc^2: pi/nu must grow by one unit per unit ln(1/R).
print("coupling for E = -mc^2; L = -ln(R/alpha), R in bohr")
for name, j in (("plane", 0.5), ("space", 1.0)):
    logs = (40.0, 80.0, 160.0)
    couplings = [diving_coupling(j, -L) for L in logs]
    times = [math.pi / math.sqrt(v * v - j * j) for v in couplings]
    rates = [(times[i+1] - times[i]) / (logs[i+1] - logs[i]) for i in (0, 1)]
    assert couplings[0] > couplings[1] > couplings[2] > j
    assert max(abs(s - 1) for s in rates) < 2e-3
    for L, v in zip(logs, couplings):
        print(f" {name}, L={L:.0f}: Z alpha = {v:.6f}")
    print(f" {name}, growth of pi/nu per unit L = {rates[1]:.6f}")

radius = 1e-4
print(f"shell radius R = {radius:.4f} bohr")
for name, j in (("plane", 0.5), ("space", 1.0)):
    v = diving_coupling(j, math.log(radius / alpha))
    assert v > j
    print(f" {name}: Z alpha = {v:.5f}, critical Z = {v/alpha:.2f}")

print("checks complete")
```

It prints:

```
fine-structure constant alpha = 0.007297353
rest energy mc^2 = 37557.730 Ry
Z = 40, coupling Z alpha = 0.291894
gamma for |j|=1/2: 0.405953
gamma for |j|=3/2: 1.471325
largest planar equation residual / mc^2 = 1.0e-16
spatial equation residual / mc^2 = 2.8e-17
E - mc^2 in Ry: formula, tiny shell, nonrelativistic
 n=0 j=+0.5: -7064.3842, -7064.3842, -6400.0000
 n=1 j=+0.5: -784.1674, -784.1674, -711.1111
 n=1 j=-0.5: -784.1674, -784.1674, -711.1111
 n=0 j=+1.5: -717.9737, -717.9737, -711.1111
 n=1 j=-1.5: -259.2657, -259.2657, -256.0000
lowest level, E - mc^2 = -96.1158 keV
lowest level, E/mc^2 = 0.811906
shell-shift power: measured 0.81190, 2 gamma = 0.81191
mean potential energy, lowest level = -15765.372 Ry
decay length 1/(2Z) = 0.01250 bohr
Z = 1, E - mc^2 in Ry: tiny shell, two-term expansion
 n=0 j=+0.5: -4.0002130, -4.0002130
 n=1 j=+0.5: -0.4444681, -0.4444681
 n=0 j=+1.5: -0.4444471, -0.4444471
lowest level near threshold: Z, Z alpha, gamma, E/mc^2, shell
 60, 0.437841, 0.241444, 0.482888, 0.482888
 68, 0.496220, 0.061366, 0.122731, 0.122731
point-charge threshold, plane: Z = 68.518
point-charge threshold, space: Z = 137.036
coupling for E = -mc^2; L = -ln(R/alpha), R in bohr
 plane, L=40: Z alpha = 0.505689
 plane, L=80: Z alpha = 0.501482
 plane, L=160: Z alpha = 0.500378
 plane, growth of pi/nu per unit L = 1.000020
 space, L=40: Z alpha = 1.003122
 space, L=80: Z alpha = 1.000776
 space, L=160: Z alpha = 1.000193
 space, growth of pi/nu per unit L = 0.999965
shell radius R = 0.0001 bohr
 plane: Z alpha = 0.75324, critical Z = 103.22
 space: Z alpha = 1.21626, critical Z = 166.67
checks complete
```
